# The logarithmic phase of a steadily rotating growth spiral: a program that tests the result

```python
# RESULT UNDER TEST
# A step with normal speed v = v0*(1 - rc*curvature), rotating steadily at rate
# omega as the arm phi = omega*t - theta(r), obeys at large radius
#   theta = (omega/v0)*r + W*ln(r/rc) + C + (1/(2W) - W)*rc/r + ...
# with W = omega*rc/v0. A free single spiral selects one value of W.
# Symbols: r radius, p = dtheta/dr, D = theta - W*r (phase beyond Archimedean).
# Lengths are in rc and times in rc/v0 until the worked example.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar


# ---- geometry: speed and curvature measured on an arbitrary rotating curve
def trial_theta(r):
    return 0.5 * r + 0.6 * np.sin(r)


def trial_point(r, angle):
    phi = angle - trial_theta(r)
    return np.array([r * np.cos(phi), r * np.sin(phi)])


signs = []
for r in (2.0, 5.0):
    rate, dt, h = 0.7, 1e-4, 1e-3
    a, b, c = (trial_point(r + s, 0.0) for s in (-h, 0.0, h))
    near = minimize_scalar(
        lambda q: np.sum((trial_point(q, rate * dt) - b) ** 2) * 1e8,
        bounds=(r - 0.01, r + 0.01), method="bounded",
        options={"xatol": 1e-10})
    move = trial_point(near.x, rate * dt) - b
    speed = np.linalg.norm(move) / dt
    u, v = b - a, c - b
    size = 2 * abs(u[0] * v[1] - u[1] * v[0]) / (
        np.linalg.norm(u) * np.linalg.norm(v) * np.linalg.norm(c - a))
    measured = -np.sign(np.dot(a + c - 2 * b, move)) * size
    p, dp = 0.5 + 0.6 * np.cos(r), -0.6 * np.sin(r)
    s = 1 + (r * p) ** 2
    formula = (2 * p + r**2 * p**3 + r * dp) / s**1.5
    assert abs(speed - rate * r / np.sqrt(s)) < 2e-3 * speed
    assert abs(measured - formula) < 1e-4
    signs.append(np.sign(measured))
assert signs[0] != signs[1]      # both signs of curvature were tried


# ---- steady spiral: shooting from the centre and from far away
def steady(r, y, W):
    p = y[0]
    s = 1 + (r * p) ** 2
    return [(s**1.5 - W * r * s - 2 * p - r**2 * p**3) / r, p - W]


def integrate(W, start, stop, y0, tol=1e-10, **kw):
    sol = solve_ivp(steady, (start, stop), y0, args=(W,), method="LSODA",
                    rtol=tol, atol=tol * 1e-2, **kw)
    assert sol.success
    return sol


def inner(W, stop, r0=1e-3, tol=1e-10):
    return integrate(W, r0, stop, [0.5 - W * r0 / 3, (0.5 - W) * r0], tol)


def mismatch(W, far, join, tol):
    outer = integrate(W, far, join, [W, 0.0], tol)
    return inner(W, join, tol=tol).y[0, -1] - outer.y[0, -1]


# Deviations grow fast outward, so trial rates stay close to the root
# and the joining radius stays small.
W = brentq(mismatch, 0.32, 0.34, args=(40.0, 2.0, 1e-10), xtol=1e-12)
W_other = brentq(mismatch, 0.32, 0.34, args=(25.0, 1.5, 1e-9), xtol=1e-12)
W_shift = abs(W - W_other)
assert W_shift < 1e-6

# ---- logarithm extracted from solutions started WITHOUT any logarithmic term
FAR = 1000.0


def log_fit(W, sol):
    r = np.geomspace(100, 900, 200)
    D = sol.sol(r)[1]
    x = 100 / r
    basis = np.column_stack([np.ones_like(r), np.log(r), x, x**2, x**3])
    coef = np.linalg.lstsq(basis, D, rcond=None)[0]
    return coef[0], coef[1], coef[2] * 100


outer = integrate(W, FAR, 2.0, [W, 0.0], dense_output=True)
fits = {}
for rate in (0.2, W, 0.5):
    sol = outer if rate == W else integrate(
        rate, FAR, 50.0, [rate, 0.0], dense_output=True)
    fits[rate] = log_fit(rate, sol)
    assert abs(fits[rate][1] / rate - 1) < 1e-3
    assert abs(fits[rate][2] - (1 / (2 * rate) - rate)) < 0.05
offset = inner(W, 2.0).y[1, -1] - outer.sol(2.0)[1]
C = fits[W][0] + offset


def D_of(r):
    return outer.sol(r)[1] + offset


# ---- spacing of neighbouring turns on one ray, by root search
r_a = 200.0
r_b = brentq(lambda q: W * (q - r_a) + D_of(q) - D_of(r_a) - 2 * np.pi,
             r_a + 5, r_a + 40)
pitch = 2 * np.pi / W
mid = 0.5 * (r_a + r_b)
assert abs((r_b - r_a) / pitch - (1 - 1 / mid)) < 3e-4

# ---- time-dependent step, started as an Archimedean spiral of wrong pitch
dr, cells = 0.05, 500
rc_grid = (np.arange(cells) + 0.5) * dr


def moving(t, theta):
    g = np.diff(theta) / dr
    face = np.concatenate(([0.5], g, [g[-1]]))
    p = 0.5 * (face[1:] + face[:-1])
    s = 1 + (rc_grid * p) ** 2
    bend = 2 * p + rc_grid**2 * p**3 + rc_grid * np.diff(face) / dr
    return -np.sqrt(s) / rc_grid + bend / (rc_grid * s)


run = solve_ivp(moving, (0, 120), 0.5 * rc_grid, method="LSODA",
                t_eval=[110, 120], rtol=1e-7, atol=1e-8, lband=1, uband=1)
assert run.success
rates = -(run.y[:, 1] - run.y[:, 0]) / 10
W_dynamic = rates[20]
assert np.max(np.abs(rates[:400] - W)) < 1e-3
for radius in (5.0, 10.0, 15.0, 20.0):
    j = int(round(radius / dr))
    p_run = (run.y[j, 1] - run.y[j - 1, 1]) / dr
    assert abs(p_run / outer.sol(radius)[0] - 1) < 3e-3


# ---- neglected effect: overlapping diffusion fields, v ~ tanh(width/(2 xs))
def overlap_factor(width, xs):
    z = width / xs
    return 1 / (1 - z / np.sinh(z))


def overlap_direct(width, xs, r=1e5):
    drive = width / np.tanh(width / (2 * xs))
    new = brentq(lambda q: q - drive * np.tanh(q / (2 * xs)) * (1 - 1 / r),
                 0.9 * width, 1.01 * width, xtol=1e-13)
    return r * (1 - new / width)


# ---- neglected effect: threefold speed anisotropy of distant closed turns
def direction_factor(eps, sign):
    return (1 + sign * eps) / (1 - sign * 8 * eps)


M, eps_test = 24, 0.05
normal = np.arange(M) * 2 * np.pi / (3 * M)
wave = 3 * np.fft.fftfreq(M, 1 / M)
v_dir = 1 + eps_test * np.cos(3 * normal)
v_bend = np.fft.ifft(-(wave**2) * np.fft.fft(v_dir)).real


def support(t, g):
    g2 = np.fft.ifft(-(wave**2) * np.fft.fft(g)).real
    return -v_dir / (t * (v_dir + v_bend) + g + g2)


loop = solve_ivp(support, (50, 1e6), np.zeros(M), method="LSODA",
                 t_eval=[1e5, 1e6], rtol=1e-9, atol=1e-10)
assert loop.success
slope = -(loop.y[:, 1] - loop.y[:, 0]) / np.log(10)
assert abs(slope[0] / direction_factor(eps_test, 1) - 1) < 1e-2
assert abs(slope[M // 2] / direction_factor(eps_test, -1) - 1) < 1e-2

# ---- neglected effect: thermal wandering of a linear step, exact covariance
# unit diffusivity, unit kT/stiffness, unit lattice spacing
N, doublings, t_end = 256, 13, 200.0
dt = t_end / 2**doublings
eye = np.eye(N)
lap = np.roll(eye, 1, 0) + np.roll(eye, -1, 0) - 2 * eye
prop, cov = eye + dt * lap, 2 * dt * eye
for _ in range(doublings):
    cov = cov + prop @ cov @ prop.T
    prop = prop @ prop
assert abs(cov[0, 0] / np.sqrt(2 * t_end / np.pi) - 1) < 0.02

# ---- worked example: round parameters, rough regime of GaN vapour epitaxy
T, rc, growth, beta = 1300.0, 5.0, 2.0, 0.3      # K, nm, um/h, eV/nm
c_axis, a_axis = 0.52, 0.32                      # nm, rough lattice lengths
r1, r2 = 100.0, 1000.0                           # nm
kT = const.k * T / const.e
omega = 2 * np.pi * growth * 1000 / 3600 / c_axis
v0 = omega * rc / W
far_pitch = pitch * rc
width = far_pitch / 2                            # two arms per dislocation
hill = np.degrees(np.arctan(c_axis / far_pitch))
phase = D_of(r2 / rc) - D_of(r1 / rc)
phase_log = W * np.log(r2 / r1)
phase_next = phase_log + (1 / (2 * W) - W) * (rc / r2 - rc / r1)
assert abs(phase - phase_next) < 0.01
lag = rc * phase / W
area = np.sqrt(3) / 2 * a_axis**2
drive = beta * area / rc
mu = drive / kT


def gibbs_speed(x):                              # x = rc*curvature
    return (np.exp(mu) - np.exp(mu * x)) / (np.exp(mu) - 1)


gibbs = (gibbs_speed(-1e-4) - gibbs_speed(1e-4)) / 2e-4
wander = np.sqrt(kT / beta * np.sqrt(2 * rc * r2 / np.pi))
eps_max = width / (2 * r2)

print(f"selected W = omega rc/v0 (log coefficient): {W:.6f} rad")
print(f"shift of W with other radii and tolerance: {W_shift:.1e}")
print(f"W from time-dependent step: {W_dynamic:.5f}")
for rate, f in fits.items():
    print(f"imposed W {rate:.4f}: fitted log coefficient {f[1]:.5f} rad")
print(f"fitted 1/r coefficient, selected W: {fits[W][2]:.4f} rad rc")
print(f"formula 1/(2W) - W: {1 / (2 * W) - W:.4f} rad rc")
print(f"phase constant C, theta(0)=0: {C:.4f} rad")
print(f"far pitch of one arm: {pitch:.4f} rc")
print(f"turn spacing found near r = {mid:.2f} rc: {r_b - r_a:.4f} rc")
print(f"turn spacing from formula there: {pitch * (1 - 1 / mid):.4f} rc")
print(f"example temperature: {T:.0f} K, kT: {kT:.4f} eV")
print(f"example critical radius rc: {rc:.1f} nm")
print(f"example growth rate: {growth:.1f} um/h")
print(f"example step energy: {beta:.2f} eV/nm")
print(f"lattice lengths c, a: {c_axis:.2f}, {a_axis:.2f} nm")
print(f"rotation rate: {omega:.3f} rad/s")
print(f"straight-step speed v0: {v0:.1f} nm/s")
print(f"far pitch of one arm: {far_pitch:.2f} nm")
print(f"far terrace width, two arms: {width:.2f} nm")
print(f"hillock slope: {hill:.3f} degrees")
print(f"radii compared: {r1:.0f} and {r2:.0f} nm")
print(f"extra phase between them, full spiral: {phase:.4f} rad")
print(f"extra phase, logarithm alone: {phase_log:.4f} rad")
print(f"extra phase, logarithm and 1/r term: {phase_next:.4f} rad")
print(f"extra phase, full spiral: {np.degrees(phase):.1f} degrees")
print(f"radial lag, full spiral: {lag:.2f} nm")
print(f"radial lag, logarithm alone: {rc * np.log(r2 / r1):.2f} nm")
for xs in (5.0, 10.0, 20.0, 50.0):
    factor = overlap_factor(width, xs)
    assert abs(overlap_direct(width, xs) / factor - 1) < 1e-2
    print(f"diffusion length {xs:.0f} nm: log multiplied by {factor:.3f}")
print(f"largest anisotropy, arms separate to {r2:.0f} nm: {eps_max:.4f}")
for eps in (0.01, 0.10):
    print(f"anisotropy {eps:.2f}: arms meet at {width / (2 * eps):.0f} nm")
print(f"anisotropy 0.01: log factor, fast direction: "
      f"{direction_factor(0.01, 1):.3f}")
print(f"anisotropy 0.01: log factor, slow direction: "
      f"{direction_factor(0.01, -1):.3f}")
print(f"thermal wandering at {r2:.0f} nm, rms: {wander:.2f} nm")
print(f"driving force per GaN unit: {drive * 1000:.2f} meV")
print(f"supersaturation: {100 * (np.exp(mu) - 1):.2f} percent")
print(f"log factor from exponential Gibbs-Thomson law: {gibbs:.4f}")
print("PASS")
```

Printed output:

```
selected W = omega rc/v0 (log coefficient): 0.330958 rad
shift of W with other radii and tolerance: 4.2e-10
W from time-dependent step: 0.33096
imposed W 0.2000: fitted log coefficient 0.20000 rad
imposed W 0.3310: fitted log coefficient 0.33096 rad
imposed W 0.5000: fitted log coefficient 0.50000 rad
fitted 1/r coefficient, selected W: 1.1798 rad rc
formula 1/(2W) - W: 1.1798 rad rc
phase constant C, theta(0)=0: -0.3494 rad
far pitch of one arm: 18.9848 rc
turn spacing found near r = 209.45 rc: 18.8961 rc
turn spacing from formula there: 18.8942 rc
example temperature: 1300 K, kT: 0.1120 eV
example critical radius rc: 5.0 nm
example growth rate: 2.0 um/h
example step energy: 0.30 eV/nm
lattice lengths c, a: 0.52, 0.32 nm
rotation rate: 6.713 rad/s
straight-step speed v0: 101.4 nm/s
far pitch of one arm: 94.92 nm
far terrace width, two arms: 47.46 nm
hillock slope: 0.314 degrees
radii compared: 100 and 1000 nm
extra phase between them, full spiral: 0.7129 rad
extra phase, logarithm alone: 0.7621 rad
extra phase, logarithm and 1/r term: 0.7090 rad
extra phase, full spiral: 40.8 degrees
radial lag, full spiral: 10.77 nm
radial lag, logarithm alone: 11.51 nm
diffusion length 5 nm: log multiplied by 1.001
diffusion length 10 nm: log multiplied by 1.090
diffusion length 20 nm: log multiplied by 1.806
diffusion length 50 nm: log multiplied by 7.366
largest anisotropy, arms separate to 1000 nm: 0.0237
anisotropy 0.01: arms meet at 2373 nm
anisotropy 0.10: arms meet at 237 nm
anisotropy 0.01: log factor, fast direction: 1.098
anisotropy 0.01: log factor, slow direction: 0.917
thermal wandering at 1000 nm, rms: 4.59 nm
driving force per GaN unit: 5.32 meV
supersaturation: 4.86 percent
log factor from exponential Gibbs-Thomson law: 0.9764
PASS
```
